**Threshold temperature coefficient with a degenerate n-type polysilicon gate**

The program tests dV_T/dT = −k[ln(N_C/N_A) + 3/2] − k(η − 3R/2) + (m − 1){dE_g/dT − k[ln(N_C N_V/N_A²) + 3]}. Here N_C and N_V are the effective densities of states, N_A is the acceptor density, kTη is the gate Fermi level above its conduction edge, R = F_{1/2}(η)/F_{−1/2}(η), m − 1 is the ratio of depletion to oxide capacitance, and E_g is the band gap. The independent side solves neutrality with Fermi–Dirac statistics, integrates the space charge numerically and differentiates the threshold voltage by finite differences. The program asserts agreement within 0.002 mV/K in six cases that vary temperature, body bias, doping and oxide thickness. It also asserts the gap's separate contribution, the thin-oxide and non-degenerate-gate limits of the formula with gate depletion ignored, the midgap form for equal band masses, and the weakening of the slope by body bias. For a 7 nm oxide and N_A = 3×10¹⁷ cm⁻³ at 300 K, the output gives V_T = 0.405 V and a slope of −0.896 mV/K. Among the neglected effects that it sizes, quantum confinement is the largest, at −0.084 mV/K for a triangular well with a fixed field and an impenetrable oxide.

## Verification by program

```python
"""Threshold temperature coefficient of an n-channel silicon MOS transistor
with a degenerate n-type polysilicon gate.

Result under test (k in eV/K, energies in eV, potentials in V):
 dVT/dT = -k[ln(Nc/Na)+3/2] - k[eta-(3/2)R]
          + (m-1){dEg/dT - k[ln(Nc Nv/Na^2)+3]}
Nc, Nv: effective densities of states; Na: body acceptor density;
eta: gate Fermi level above its conduction edge, divided by kT;
R = F_1/2(eta)/F_-1/2(eta), normalized Fermi integrals;
m-1: depletion capacitance over oxide capacitance; Eg: band gap.
Threshold: surface electron density equals Na. Lengths in cm unless named.
The numerical road solves neutrality and integrates the full space charge
with Fermi-Dirac statistics, then differentiates in temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

Q = const.e
K = const.k / const.e
EPS_SI = 11.7 * const.epsilon_0 / 100
EPS_OX = 3.9 * const.epsilon_0 / 100
M_LONG, M_TRANS = 0.916, 0.19
M_ELECTRON = (36 * M_LONG * M_TRANS**2) ** (1 / 3)

BASE = dict(na=3e17, ng=1e20, tox_nm=7.0, fixed=5e10,
            gap0=1.17, alpha=4.73e-4, beta=636.0,
            me=M_ELECTRON, mh=1.15, extra_c=0.0, extra_v=0.0,
            acceptor_depth=None)

T_GRID = np.linspace(0, 7, 141)
T_WEIGHT = np.full(141, T_GRID[1])
T_WEIGHT[[0, -1]] *= 0.5
NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def fermi_half(eta):
    eta = np.asarray(eta, dtype=float)
    occupation = 1 / (1 + np.exp(T_GRID**2 - eta[..., None]))
    return 4 / np.sqrt(np.pi) * (occupation * T_GRID**2) @ T_WEIGHT


def fermi_minus_half(eta):
    occupation = 1 / (1 + np.exp(T_GRID**2 - eta))
    return 2 / np.sqrt(np.pi) * occupation @ T_WEIGHT


def band_data(temp, d):
    """Gap in eV and effective densities of states in cm^-3."""
    gap = d["gap0"] - d["alpha"] * temp**2 / (temp + d["beta"])
    unit = 2 * (2 * np.pi * const.m_e * const.k * temp / const.h**2) ** 1.5
    unit *= 1e-6
    nc = unit * d["me"] ** 1.5 * (temp / 300) ** d["extra_c"]
    nv = unit * d["mh"] ** 1.5 * (temp / 300) ** d["extra_v"]
    return gap, nc, nv


def oxide_capacitance(d):
    return EPS_OX / (d["tox_nm"] * 1e-7)


def reduced_level(density, states):
    return brentq(lambda x: states * fermi_half(x) / density - 1,
                  -40, 12, xtol=1e-13)


def numerical_device(temp, bias=0.0, **changes):
    """Threshold, flat-band voltage, surface bending, charge per cm^2."""
    d = {**BASE, **changes}
    kt = K * temp
    gap, nc, nv = band_data(temp, d)

    def ionized(valence_level):
        if d["acceptor_depth"] is None:
            return d["na"] + 0 * valence_level
        x = valence_level + d["acceptor_depth"] / kt
        return d["na"] / (1 + 4 * np.exp(x))

    def neutrality(u):
        holes = nv * fermi_half(u)
        electrons = nc * fermi_half(-u - gap / kt)
        return (holes - electrons - ionized(u)) / d["na"]

    u = brentq(neutrality, -25, 5, xtol=1e-13)
    gate = reduced_level(d["ng"], nc)
    surface = reduced_level(d["na"], nc)
    flatband = -(gap + u * kt + gate * kt)
    flatband -= Q * d["fixed"] / oxide_capacitance(d)
    bending = gap + u * kt + surface * kt + bias
    psi = bending * (NODES + 1) / 2
    electrons = nc * fermi_half((psi - bias - gap) / kt - u)
    holes = nv * fermi_half(u - psi / kt)
    density = ionized(u - psi / kt) + electrons - holes
    integral = bending / 2 * WEIGHTS @ density
    charge = np.sqrt(2 * EPS_SI * Q * integral)
    threshold = flatband + bending + charge / oxide_capacitance(d) - bias
    return threshold, flatband, bending, charge


def derivative(function, temp, step=0.5):
    return (function(temp + step) - function(temp - step)) / (2 * step)


def numerical_slope(temp, bias=0.0, **changes):
    return derivative(
        lambda t: numerical_device(t, bias, **changes)[0], temp)


def formula(temp, bias=0.0, **changes):
    """Closed-form quantities and slope terms in V and V/K."""
    d = {**BASE, **changes}
    gap, nc, nv = band_data(temp, d)
    na, kt = d["na"], K * temp
    eta = reduced_level(d["ng"], nc)
    ratio = float(fermi_half(eta) / fermi_minus_half(eta))
    two_phi = gap - kt * np.log(nc * nv / na**2)
    cox = oxide_capacitance(d)
    gamma = np.sqrt(2 * Q * EPS_SI * na) / cox
    m1 = gamma / (2 * np.sqrt(two_phi + bias))
    gap_slope = -d["alpha"] * temp * (temp + 2 * d["beta"])
    gap_slope /= (temp + d["beta"]) ** 2
    states_slope = -K * (np.log(nc * nv / na**2) + 3)
    channel = -K * (np.log(nc / na) + 1.5)
    gate = -K * (eta - 1.5 * ratio)
    work = -gap_slope + gate + K * (np.log(nv / na) + 1.5)
    vt = -kt * eta - kt * np.log(nc / na) - Q * d["fixed"] / cox
    vt += gamma * np.sqrt(two_phi + bias)
    total = channel + gate + m1 * (gap_slope + states_slope)
    midgap = -(2 * m1 + 1) * K * (np.log(np.sqrt(nc * nv) / na) + 1.5)
    midgap += m1 * gap_slope
    return dict(gap=gap, nc=nc, nv=nv, eta=eta, ratio=ratio,
                two_phi=two_phi, cox=cox, gamma=gamma, m1=m1,
                gap_slope=gap_slope, states_slope=states_slope,
                channel=channel, gate=gate, work=work, vt=vt,
                total=total, midgap=midgap)


# Closed form against the numerical device, over separate conditions.
cases = [(250, 0, {}), (300, 0, {}), (400, 0, {}), (300, 2, {}),
         (300, 0, dict(na=5e16, tox_nm=20.0)),
         (350, 1, dict(ng=3e19))]
worst_slope = 0.0
for temp, bias, changes in cases:
    exact = numerical_device(temp, bias, **changes)
    closed = formula(temp, bias, **changes)
    error = abs(numerical_slope(temp, bias, **changes) - closed["total"])
    worst_slope = max(worst_slope, error)
    # Remaining differences come from weak degeneracy in body and channel.
    assert error < 2e-6
    assert abs(exact[0] - closed["vt"]) < 1e-3
    na = {**BASE, **changes}["na"]
    simple_charge = np.sqrt(2 * Q * EPS_SI * na * (closed["two_phi"] + bias))
    assert abs(exact[3] / simple_charge - 1) < 1e-3

T0 = 300.0
f = formula(T0)
vt0, vfb0, bend0, charge0 = numerical_device(T0)
slope0 = numerical_slope(T0)

# Separate slopes of the flat-band voltage and the surface bending.
fb_slope = derivative(lambda t: numerical_device(t)[1], T0)
bend_slope = derivative(lambda t: numerical_device(t)[2], T0)
two_phi_slope = f["gap_slope"] + f["states_slope"]
assert abs(fb_slope - f["work"]) < 2e-6
assert abs(bend_slope - two_phi_slope) < 2e-6

# Freezing the gap at its 300 K value removes only the charge-related part.
frozen = numerical_slope(T0, gap0=f["gap"], alpha=0.0)
assert abs((slope0 - frozen) - f["m1"] * f["gap_slope"]) < 1e-6

# Vanishing oxide thickness with gate depletion ignored: gap and valence
# band have no influence.
thin = numerical_slope(T0, tox_nm=1e-6)
thin_changed = numerical_slope(T0, tox_nm=1e-6, alpha=0.0, mh=0.6)
assert abs(thin - thin_changed) < 1e-8
assert abs(thin - f["channel"] - f["gate"]) < 1e-6

# Algebraic limit of a non-degenerate gate: only the logarithm of the density
# ratio remains. A real gate of this kind would deplete, which is ignored here.
light = numerical_slope(T0, tox_nm=1e-6, ng=1e16)
assert abs(light + K * np.log(1e16 / BASE["na"])) < 1e-6

# Equal band masses and a gate level fixed at the edge: midgap form.
equal = numerical_slope(T0, mh=M_ELECTRON)
gate_move = derivative(
    lambda t: K * t * reduced_level(BASE["ng"], band_data(t, BASE)[1]), T0)
equal_formula = formula(T0, mh=M_ELECTRON)["midgap"]
assert abs(equal + gate_move - equal_formula) < 2e-6

# Body bias weakens the coefficient.
biased = formula(T0, 2.0)
assert abs(numerical_slope(T0, 2.0)) < abs(slope0)


def confinement_shift(temp, field_scale=1.0):
    """Extra surface bending in V for equal sheet density, triangular well."""
    values = formula(temp)
    kt = K * temp
    field = np.sqrt(2 * Q * BASE["na"] * values["two_phi"] / EPS_SI)
    field *= field_scale
    s = 3 * np.pi * (4 * np.arange(1, 40001) - 1) / 8
    zeros = s ** (2 / 3) * (1 + 5 / (48 * s**2))
    sheet = 0.0
    valleys = [(2, M_LONG, M_TRANS),
               (4, M_TRANS, np.sqrt(M_LONG * M_TRANS))]
    for number, normal_mass, plane_mass in valleys:
        unit = (const.hbar**2 * (Q * field * 100) ** 2
                / (2 * normal_mass * const.m_e)) ** (1 / 3) / Q
        states = number * plane_mass * const.m_e * const.k * temp
        states /= np.pi * const.hbar**2 * 1e4
        sheet += states * np.exp(-zeros * unit / kt).sum()
    classical = values["nc"] * kt / field
    return kt * np.log(classical / sheet)


# A weak field must recover the classical sheet density.
assert abs(confinement_shift(T0, 1e-3)) < 0.01 * K * T0


def confinement_voltage(temp):
    return (1 + formula(temp)["m1"]) * confinement_shift(temp)


def gate_bending(temp):
    """Potential drop in the gate that supplies the balancing charge."""
    values = formula(temp)
    charge = numerical_device(temp)[3] - Q * BASE["fixed"]

    def mismatch(drop):
        psi = drop * (NODES + 1) / 2
        electrons = values["nc"] * fermi_half(
            values["eta"] - psi / (K * temp))
        integral = drop / 2 * WEIGHTS @ (BASE["ng"] - electrons)
        return 2 * EPS_SI * Q * integral / charge**2 - 1

    return brentq(mismatch, 1e-4, 0.5, xtol=1e-13)


confinement_slope = derivative(confinement_voltage, T0)
gate_bending_slope = derivative(gate_bending, T0)
ionization = numerical_device(T0, acceptor_depth=0.045)[0] - vt0
ionization_slope = numerical_slope(T0, acceptor_depth=0.045) - slope0
mass_slope = numerical_slope(T0, extra_c=0.08, extra_v=0.35) - slope0
trap_density = 3e10
trap_slope = Q * trap_density / f["cox"] * two_phi_slope / 2
oxide_drop = (charge0 - Q * BASE["fixed"]) / f["cox"]
barrier, tunnel_mass = 3.1, 0.42
tunnel_exponent = 2 * BASE["tox_nm"] * 1e-9 / const.hbar * np.sqrt(
    2 * tunnel_mass * const.m_e * Q * (barrier - oxide_drop / 2))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Inputs (rough typical silicon values), T = 300 K")
print(f"Body acceptors Na: {BASE['na']:.2e} cm^-3")
print(f"Gate electrons NG: {BASE['ng']:.2e} cm^-3")
show("Oxide thickness", BASE["tox_nm"], "nm", 1)
print(f"Fixed charge number: {BASE['fixed']:.1e} cm^-2")
print(f"Gap law: Eg0 {BASE['gap0']} eV, alpha {BASE['alpha']:.2e} eV/K,"
      f" beta {BASE['beta']:.0f} K")
print(f"DOS masses: electron {M_ELECTRON:.3f}, hole {BASE['mh']:.2f} m0")
print("Intermediate values at 300 K")
show("Thermal voltage kT/q", 1e3 * K * T0, "mV", 3)
show("Band gap", f["gap"], "eV")
print(f"Nc: {f['nc']:.3e} cm^-3")
print(f"Nv: {f['nv']:.3e} cm^-3")
show("Gate eta", f["eta"], "(no unit)")
show("Gate Fermi level above edge", 1e3 * K * T0 * f["eta"], "meV", 2)
show("Fermi-integral ratio R", f["ratio"], "(no unit)")
show("Surface bending 2phiF", f["two_phi"], "V")
show("Oxide capacitance", 1e6 * f["cox"], "uF/cm2")
show("Body factor gamma", f["gamma"], "V^0.5")
show("m-1", f["m1"], "(no unit)")
show("Semiconductor charge magnitude", 1e6 * charge0, "uC/cm2")
show("Threshold, closed form", f["vt"], "V")
show("Threshold, numerical", vt0, "V")
print("Slopes at 300 K")
show("dEg/dT", 1e3 * f["gap_slope"], "meV/K")
show("d(phiMS)/dT", 1e3 * f["work"], "mV/K")
show("d(2phiF)/dT", 1e3 * two_phi_slope, "mV/K")
show("Channel term", 1e3 * f["channel"], "mV/K")
show("Gate degeneracy term", 1e3 * f["gate"], "mV/K")
show("Charge term, gap part", 1e3 * f["m1"] * f["gap_slope"], "mV/K")
show("Charge term, DOS part", 1e3 * f["m1"] * f["states_slope"], "mV/K")
show("Total dVT/dT, closed form", 1e3 * f["total"], "mV/K")
show("Total dVT/dT, numerical", 1e3 * slope0, "mV/K")
show("Midgap form", 1e3 * f["midgap"], "mV/K")
show("Zero-oxide-thickness limit", 1e3 * thin, "mV/K")
show("Total at VSB = 2 V", 1e3 * biased["total"], "mV/K")
show("m-1 at VSB = 2 V", biased["m1"], "(no unit)")
show("Largest slope error, all cases", 1e3 * worst_slope, "mV/K", 5)
for temp in (250, 350, 400):
    v = formula(temp)
    print(f"T {temp} K: VT {v['vt']:.4f} V, slope {1e3*v['total']:.4f} mV/K")
show("VT(400 K) by line from 300 K", f["vt"] + 100 * f["total"], "V")
print("Neglected effects at 300 K: VT shift; slope change")
print(f"Confinement: {1e3*confinement_voltage(T0):.1f} mV;"
      f" {1e3*confinement_slope:.4f} mV/K")
print(f"Gate band bending: {1e3*gate_bending(T0):.1f} mV;"
      f" {1e3*gate_bending_slope:.4f} mV/K")
print(f"Incomplete ionization (45 meV): {1e3*ionization:.1f} mV;"
      f" {1e3*ionization_slope:.4f} mV/K")
show("DOS powers 1.58, 1.85: slope change", 1e3 * mass_slope, "mV/K")
print(f"Traps {trap_density:.0e} cm^-2 eV^-1: {1e3*trap_slope:.4f} mV/K")
show("Oxide field at threshold", oxide_drop / BASE["tox_nm"] * 10, "MV/cm", 3)
show("Tunnelling exponent (3.1 eV, 0.42 m0)", tunnel_exponent, "(no unit)", 1)
print("success")
```

It prints:

```
Inputs (rough typical silicon values), T = 300 K
Body acceptors Na: 3.00e+17 cm^-3
Gate electrons NG: 1.00e+20 cm^-3
Oxide thickness: 7.0 nm
Fixed charge number: 5.0e+10 cm^-2
Gap law: Eg0 1.17 eV, alpha 4.73e-04 eV/K, beta 636 K
DOS masses: electron 1.060, hole 1.15 m0
Intermediate values at 300 K
Thermal voltage kT/q: 25.852 mV
Band gap: 1.1245 eV
Nc: 2.738e+19 cm^-3
Nv: 3.095e+19 cm^-3
Gate eta: 2.5272 (no unit)
Gate Fermi level above edge: 65.33 meV
Fermi-integral ratio R: 2.1781 (no unit)
Surface bending 2phiF: 0.8880 V
Oxide capacitance: 0.4933 uF/cm2
Body factor gamma: 0.6397 V^0.5
m-1: 0.3394 (no unit)
Semiconductor charge magnitude: 0.2974 uC/cm2
Threshold, closed form: 0.4046 V
Threshold, numerical: 0.4047 V
Slopes at 300 K
dEg/dT: -0.2546 meV/K
d(phiMS)/dT: 0.8472 mV/K
d(2phiF)/dT: -1.3016 mV/K
Channel term: -0.5182 mV/K
Gate degeneracy term: 0.0638 mV/K
Charge term, gap part: -0.0864 mV/K
Charge term, DOS part: -0.3554 mV/K
Total dVT/dT, closed form: -0.8963 mV/K
Total dVT/dT, numerical: -0.8965 mV/K
Midgap form: -0.9653 mV/K
Zero-oxide-thickness limit: -0.4546 mV/K
Total at VSB = 2 V: -0.6994 mV/K
m-1 at VSB = 2 V: 0.1882 (no unit)
Largest slope error, all cases: 0.00031 mV/K
T 250 K: VT 0.4481 V, slope -0.8461 mV/K
T 350 K: VT 0.3585 V, slope -0.9437 mV/K
T 400 K: VT 0.3102 V, slope -0.9911 mV/K
VT(400 K) by line from 300 K: 0.3149 V
Neglected effects at 300 K: VT shift; slope change
Confinement: 65.2 mV; -0.0842 mV/K
Gate band bending: 17.3 mV; -0.0055 mV/K
Incomplete ionization (45 meV): -1.6 mV; 0.0084 mV/K
DOS powers 1.58, 1.85: slope change: -0.0045 mV/K
Traps 3e+10 cm^-2 eV^-1: -0.0063 mV/K
Oxide field at threshold: 0.838 MV/cm
Tunnelling exponent (3.1 eV, 0.42 m0): 77.9 (no unit)
success
```
